# Long-Time Binding Energy of an Isolated Interdiffused Quantum Well: test program

```python
# Result under test: long-time binding energy of one interdiffused quantum well,
#   E_b = U - hbar*omega/2 + 3 hbar^2/(32 m sigma^2) + ...,
#   U = V0 L/(sqrt(2 pi) sigma), omega^2 = U/(m sigma^2), sigma^2 = 2 D t.
# V0, L: initial depth and width; m: constant mass; D: interdiffusion coefficient;
# t: anneal time; c: local fraction of well composition; band edge = -V0 c.
# g = m sigma^2 U/hbar^2 is the dimensionless strength of the Gaussian well.
# Working units: nm, meV, s.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import erf


def levels(z, potential, kinetic, count=1):
    """Lowest levels of -(1/2) d/dz kinetic d/dz + potential; kinetic = hbar^2/m
    is a number or an array on the len(z)+1 cell edges."""
    dz = z[1] - z[0]
    k = np.broadcast_to(np.asarray(kinetic, float), (len(z) + 1,))
    diagonal = (k[:-1] + k[1:]) / (2 * dz**2) + potential
    return eigh_tridiagonal(diagonal, -k[1:-1] / (2 * dz**2), eigvals_only=True,
                            select='i', select_range=(0, count - 1))


def sinc_kinetic(n, dz):
    """Matrix of -(1/2) d^2/dz^2 in a sinc basis."""
    d = np.arange(n)[:, None] - np.arange(n)[None, :]
    safe = np.where(d == 0, 1, d)
    sign = np.where(d % 2 == 0, 1.0, -1.0)
    return np.where(d == 0, np.pi**2 / 3, 2 * sign / safe**2) / (2 * dz**2)


def box_profile(z, width, sigma):
    r = np.sqrt(2) * sigma
    return 0.5 * (erf((width / 2 - z) / r) + erf((width / 2 + z) / r))


def cell_edges(z):
    dz = z[1] - z[0]
    return np.append(z - dz / 2, z[-1] + dz / 2)


def two_term(area, kinetic, Dt):
    """Depth and zero-point energy written directly in D*t."""
    depth = area / (2 * np.sqrt(np.pi * Dt))
    zero_point = 0.5 * np.sqrt(kinetic * area / (4 * np.sqrt(np.pi) * Dt**1.5))
    return depth, zero_point


# ---------- input parameters ----------
V0, L = 200.0, 10.0
mass_ratio, well_mass_ratio = 0.09, 0.07
D_cm2, t_anneal = 1e-16, 2e4
bowing, D_contrast = 0.10, 1.0
permittivity, T_use, field_MV = 12.0, 300.0, 0.005
meV = const.e * 1e-3
h2_me = const.hbar**2 / const.m_e / meV * 1e18
h2m = h2_me / mass_ratio
S = V0 * L
D = D_cm2 * 1e14
Dt = D * t_anneal
sigma = np.sqrt(2 * Dt)

# ---------- anharmonic series of the Gaussian well ----------
q = np.linspace(-10, 10, 101)
T_q = sinc_kinetic(len(q), q[1] - q[0])
scaled_rest = []
for g in (2500.0, 10000.0):
    root = np.sqrt(g)
    well = root * (-np.expm1(-q**2 / (2 * root)))
    e0 = np.linalg.eigvalsh(T_q + np.diag(well))[0]
    rest = root * (0.5 - e0) - 3 / 32
    assert abs(rest) < 1e-3
    scaled_rest.append(root * rest)
next_coefficient = 2 * scaled_rest[1] - scaled_rest[0]
assert abs(next_coefficient - 1 / 512) < 5e-5

# ---------- bounds for every strength, and the weak (delta-like) limit ----------
x = np.linspace(-30, 30, 6001)
for g in (1.0, 4.0, 20.0, 100.0):
    binding = -levels(x, -g * np.exp(-x**2 / 2), 1.0)[0]
    assert g - np.sqrt(g) / 2 < binding < g
x = np.linspace(-600, 600, 12001)
weak = [-levels(x, -g * np.exp(-x**2 / 2), 1.0)[0] / (np.pi * g**2)
        for g in (0.02, 0.01)]
weak_limit = 2 * weak[1] - weak[0]
assert abs(weak_limit - 1) < 0.03

# ---------- diffusion from the definition ----------
dz_d = 0.25
half = (np.arange(600) + 0.5) * dz_d


def diffuse(contrast):
    def rate(_, c):
        flux = np.zeros(len(c) + 1)
        face = 1 + contrast * 0.5 * (c[1:] + c[:-1])
        flux[1:-1] = -face * np.diff(c) / dz_d
        return -np.diff(flux) / dz_d
    start = np.where(half < L / 2, 1.0, 0.0)
    out = solve_ivp(rate, (0, Dt), start, method='LSODA', rtol=1e-8,
                    atol=1e-10, lband=1, uband=1, t_eval=[Dt])
    assert out.success
    return out.y[:, -1]


c_linear, c_nonlinear = diffuse(0.0), diffuse(D_contrast)
assert np.max(np.abs(c_linear - box_profile(half, L, sigma))) < 1e-4
assert abs(2 * dz_d * c_nonlinear.sum() - L) < 1e-4

# Gaussian of variance 2Dt + L^2/12: error of the central value is fourth order
for sig in (40.0, 80.0):
    s2 = sig**2 + L**2 / 12
    relative = box_profile(0.0, L, sig) * np.sqrt(2 * np.pi * s2) / L - 1
    assert abs(relative / (-L**4 / (960 * s2**2)) - 1) < 0.05

# ---------- long-time law with the full error-function profile ----------
deviation = []
for sig in (500.0, 2000.0):
    strength = S * sig / (np.sqrt(2 * np.pi) * h2m)
    reach = 10 * sig / strength**0.25
    z = np.linspace(-reach, reach, 1201)
    c = box_profile(z, L, sig)
    E = levels(z, -V0 * c, h2m)[0]
    depth, zp = two_term(S, h2m, sig**2 / 2)
    deviation.append((-E - depth + zp) * sig**2 / h2m)
assert abs(deviation[1] - 3 / 32) < 0.004
assert abs(deviation[1] - 3 / 32) < abs(deviation[0] - 3 / 32)
# at the longest time only the barrier mass and the barrier-side slope matter
mass_edges = mass_ratio + (well_mass_ratio - mass_ratio) * box_profile(
    cell_edges(z), L, sig)
E_variable = levels(z, -V0 * c, h2_me / mass_edges)[0]
E_well_mass = levels(z, -V0 * c, h2_me / well_mass_ratio)[0]
assert abs(E_variable - E) < 0.01 * abs(E_well_mass - E)
E_bowed = levels(z, -V0 * (c + bowing * c * (1 - c)), h2m)[0]
E_slope = levels(z, -V0 * (1 + bowing) * c, h2m)[0]
assert abs(E_bowed / E_slope - 1) < 1e-3

# ---------- worked example ----------
U, zero_point = two_term(S, h2m, Dt)
E_two = U - zero_point
anharmonic = 3 * h2m / (32 * sigma**2)
width_shift = -U * L**2 / (24 * sigma**2)
g_example = U * sigma**2 / h2m


def refined(Dt_value):
    s2 = 2 * Dt_value + L**2 / 12
    depth, zp = two_term(S, h2m, s2 / 2)
    return depth, zp, depth - zp + 3 * h2m / (32 * s2)


U_s, zp_s, E_refined = refined(Dt)
z = np.linspace(-200, 200, 8001)
c = box_profile(z, L, sigma)
E0, E1 = levels(z, -V0 * c, h2m, 2)
E_coarse = levels(z[::2], -V0 * c[::2], h2m)[0]
assert abs(E_coarse - E0) < 1e-3
assert abs(E_refined + E0) < 0.01
E_start = levels(z, -V0 * ((np.abs(z) < L / 2) + 0.5 * np.isclose(np.abs(z), L / 2)),
                 h2m)[0]

# ---------- neglected effects ----------
mass_edges = mass_ratio + (well_mass_ratio - mass_ratio) * box_profile(
    cell_edges(z), L, sigma)
shift_mass = E0 - levels(z, -V0 * c, h2_me / mass_edges)[0]
shift_bowing = E0 - levels(z, -V0 * (c + bowing * c * (1 - c)), h2m)[0]
z_d = np.concatenate((-half[::-1], half))
both = [levels(z_d, -V0 * np.concatenate((p[::-1], p)), h2m)[0]
        for p in (c_linear, c_nonlinear)]
shift_D = both[0] - both[1]

s = np.sqrt(sigma**2 + L**2 / 12)
critical_slope = U_s / (s * np.sqrt(np.e))           # meV/nm
for factor, has_minimum in ((0.99, True), (1.01, False)):
    tilted = -U_s * np.exp(-z**2 / (2 * s**2)) - factor * critical_slope * z
    assert bool(np.any(np.diff(tilted) > 0)) == has_minimum
MV_per_slope = 1e-3 * 1e9 / 1e8                      # meV/nm to MV/cm
critical_MV = critical_slope * MV_per_slope
sheet_density = (2 * permittivity * const.epsilon_0 * critical_MV * 1e8
                 / const.e * 1e-4)

# decaying state in a field, from the Hamiltonian on the rotated axis z*exp(i*angle)
slope = field_MV / MV_per_slope
z_r = np.linspace(-300, 300, 401)
T_r = h2m * sinc_kinetic(len(z_r), z_r[1] - z_r[0])
guess = -E_refined - slope**2 * s**2 / (2 * U_s)
widths = []
for angle in (0.25, 0.35):
    zc = z_r * np.exp(1j * angle)
    H = np.exp(-2j * angle) * T_r + np.diag(
        -U_s * np.exp(-zc**2 / (2 * s**2)) - slope * zc)
    spectrum = np.linalg.eigvals(H)
    state = spectrum[np.argmin(np.abs(spectrum - guess))]
    widths.append(-2 * state.imag)
assert widths[0] > 0 and abs(widths[1] / widths[0] - 1) < 0.02
lifetime = const.hbar / meV / widths[0]
kT = const.k * T_use / meV

# ---------- output ----------
print(f"initial depth V0 = {V0:.0f} meV, width L = {L:.0f} nm")
print(f"mass = {mass_ratio:.2f} electron masses")
print(f"hbar^2/m = {h2m:.1f} meV nm^2")
print(f"conserved area S = V0 L = {S:.0f} meV nm")
print(f"D = {D_cm2:.1e} cm^2/s, anneal time = {t_anneal:.1e} s")
print(f"D t = {Dt:.1f} nm^2, sigma = {sigma:.2f} nm")
print(f"binding before anneal, numerical = {-E_start:.1f} meV")
print(f"strength g = {g_example:.2f}")
print(f"Gaussian depth U = {U:.3f} meV")
print(f"hbar omega = {2 * zero_point:.3f} meV")
print(f"zero-point energy = {zero_point:.3f} meV")
print(f"two-term binding energy = {E_two:.3f} meV = {E_two / 1000:.5f} eV")
print(f"anharmonic term = {anharmonic:+.3f} meV")
print(f"finite-width depth shift = {width_shift:+.3f} meV")
print(f"width-corrected s = {s:.3f} nm")
print(f"width-corrected depth = {U_s:.3f} meV, zero-point = {zp_s:.3f} meV")
print(f"width-corrected three-term binding = {E_refined:.3f} meV")
print(f"numerical binding, full profile = {-E0:.3f} meV")
print(f"shift on doubling mesh step 0.05 nm = {E_coarse - E0:.1e} meV")
print(f"numerical first level spacing = {E1 - E0:.3f} meV")
print("time (s), sigma (nm), two-term, corrected, numerical (meV):")
for time in (t_anneal / 4, t_anneal, 4 * t_anneal):
    sig = np.sqrt(2 * D * time)
    depth, zp = two_term(S, h2m, D * time)
    numerical = -levels(z, -V0 * box_profile(z, L, sig), h2m)[0]
    print(f"  {time:.1e}  {sig:.2f}  {depth - zp:.3f}  "
          f"{refined(D * time)[2]:.3f}  {numerical:.3f}")
print(f"series: next coefficient, numerical = {next_coefficient:.6f}")
print(f"series: next coefficient, 1/512 = {1 / 512:.6f}")
print(f"long-time (E_b - two-term) m sigma^2/hbar^2 = {deviation[1]:.4f}")
print(f"  at sigma = 2000 nm; predicted limit 3/32 = {3 / 32:.4f}")
print(f"weak well: E_b/(m S^2/2 hbar^2), extrapolated = {weak_limit:.3f}")
print("Neglected effects, change of binding energy:")
print(f"  mass {well_mass_ratio:.2f} at well composition: {shift_mass:+.3f} meV")
print(f"  band-edge bowing {bowing:.2f}: {shift_bowing:+.3f} meV")
print(f"  D larger by factor {1 + D_contrast:.0f} at c = 1: {shift_D:+.3f} meV")
print(f"field that removes the minimum = {critical_MV:.4f} MV/cm")
print(f"tunnelling lifetime at {field_MV:.3f} MV/cm = {lifetime:.2e} s")
print(f"relative permittivity used = {permittivity:.0f}")
print(f"sheet density with critical own field = {sheet_density:.2e} cm^-2")
print(f"kT at {T_use:.0f} K = {kT:.2f} meV, E_b/kT = {-E0 / kT:.2f}")
print("checks complete")
```

Printed output:

```
initial depth V0 = 200 meV, width L = 10 nm
mass = 0.09 electron masses
hbar^2/m = 846.7 meV nm^2
conserved area S = V0 L = 2000 meV nm
D = 1.0e-16 cm^2/s, anneal time = 2.0e+04 s
D t = 200.0 nm^2, sigma = 20.00 nm
binding before anneal, numerical = 175.2 meV
strength g = 18.85
Gaussian depth U = 39.894 meV
hbar omega = 9.189 meV
zero-point energy = 4.595 meV
two-term binding energy = 35.300 meV = 0.03530 eV
anharmonic term = +0.198 meV
finite-width depth shift = -0.416 meV
width-corrected s = 20.207 nm
width-corrected depth = 39.485 meV, zero-point = 4.524 meV
width-corrected three-term binding = 35.155 meV
numerical binding, full profile = 35.154 meV
shift on doubling mesh step 0.05 nm = -2.0e-05 meV
numerical first level spacing = 8.245 meV
time (s), sigma (nm), two-term, corrected, numerical (meV):
  5.0e+03  10.00  66.793  65.153  65.109
  2.0e+04  20.00  35.300  35.155  35.154
  8.0e+04  40.00  18.323  18.327  18.327
series: next coefficient, numerical = 0.001953
series: next coefficient, 1/512 = 0.001953
long-time (E_b - two-term) m sigma^2/hbar^2 = 0.0922
  at sigma = 2000 nm; predicted limit 3/32 = 0.0938
weak well: E_b/(m S^2/2 hbar^2), extrapolated = 0.994
Neglected effects, change of binding energy:
  mass 0.07 at well composition: -0.078 meV
  band-edge bowing 0.10: +3.027 meV
  D larger by factor 2 at c = 1: -2.280 meV
field that removes the minimum = 0.0119 MV/cm
tunnelling lifetime at 0.005 MV/cm = 5.52e-07 s
relative permittivity used = 12
sheet density with critical own field = 1.57e+11 cm^-2
kT at 300 K = 25.85 meV, E_b/kT = 1.36
checks complete
```
